**Kirchhoff transform for laser-heated silicon**

For conductivity $k=A/(T-T_0)$, prescribed absorbed heating and a sink at $T_s$, the program tests $T=T_0+(T_s-T_0)\exp[\Theta/(T_s-T_0)]$, where $\Theta$ is the steady rise calculated with constant conductivity $k(T_s)$. It solves the nonlinear heat equation by finite volumes, without using the transform, and compares five points near the Gaussian beam with the formula. The largest difference is 2.70 K on a 70 by 70 mesh and 0.63 K on a 140 by 140 mesh; the program asserts that the finer value is below 6 K and less than half the coarser one. A second case, with a 300 K stage and the power for melting onset, differs by at most 3.5 K. Further assertions cover the Gaussian closed forms, the power sensitivity, the narrowing of the hot spot, the integrals for absorption depth, wafer thickness and scanning, and the contact factor at one wavenumber. A slab with an imperfect sink confirms that the unrestricted formula fails there: it gives 821 K where direct integration gives 809 K. For 2 W absorbed in a beam of 20 µm radius on a 600 K stage, the output gives a peak of 1380 K, against 1070 K for constant conductivity.

## Numerical verification

```python
# Result under test: for k(T)=A/(T-T0), a sink at Ts, and prescribed heating,
#     T = T0 + (Ts-T0)*exp(Theta/(Ts-T0)),
# where Theta is the steady rise calculated with constant k(Ts).
# A: W/cm; T0, Ts, T, Theta: K; P: absorbed power in W;
# w: Gaussian 1/e intensity radius in cm; r, z: radius and depth.
# Scaled coordinates inside functions are lengths divided by w.
import numpy as np
from scipy.constants import Stefan_Boltzmann, zero_Celsius
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j0, ive, erfcx

A, T0, Ts = 300.0, 100.0, 600.0
P, w = 2.0, 20.0e-4
T_melt = 1690.0
absorbed_fraction = 0.6
ks = A / (Ts - T0)


def true_temperature(theta, sink=Ts):
    return T0 + (sink - T0) * np.exp(theta / (sink - T0))


def integrate_pieces(function):
    edges = [0.0, 1e-3, 1e-2, 0.1, 1.0, 4.0, 14.0]
    return sum(quad(function, a, b, epsabs=1e-11, epsrel=1e-10)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def linear_rise(r, z, power=P, sink=Ts):
    k_sink = A / (sink - T0)
    integral = integrate_pieces(
        lambda q: j0(q * r) * np.exp(-q * z - q * q / 4))
    return power * integral / (2 * np.pi * k_sink * w)


def solve_nonlinear(n, power=P, sink=Ts):
    """Finite volumes with k evaluated at the mean temperature of a face."""
    far = 10000.0
    faces = 0.5 * np.sinh(np.arcsinh(2 * far) * np.linspace(0, 1, n + 1))
    centres = (faces[1:] + faces[:-1]) / 2
    widths, gaps = np.diff(faces), np.diff(centres)
    rings = np.pi * np.diff(faces**2)
    index = np.arange(n * n).reshape(n, n)
    ghost = n * n
    edge_gap = faces[-1] - centres[-1]
    left = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel(),
                           index[-1], index[:, -1]])
    right = np.concatenate([index[1:].ravel(), index[:, 1:].ravel(),
                            np.full(2 * n, ghost)])
    geometry = w * np.concatenate([
        (2*np.pi*faces[1:-1, None]*widths[None, :]/gaps[:, None]).ravel(),
        (rings[:, None] / gaps[None, :]).ravel(),
        2 * np.pi * faces[-1] * widths / edge_gap,
        rings / edge_gap])
    source = np.zeros(n * n + 1)
    source[index[:, 0]] = power * (np.exp(-faces[:-1]**2)
                                 - np.exp(-faces[1:]**2))
    u = np.full(n * n + 1, sink - T0)
    converged = False
    for _ in range(30):
        mean = (u[left] + u[right]) / 2
        difference = u[left] - u[right]
        conductivity = A / mean
        flux = geometry * conductivity * difference
        residual = source.copy()
        np.add.at(residual, left, -flux)
        np.add.at(residual, right, flux)
        slope = conductivity * difference / (2 * mean)
        d_left = geometry * (conductivity - slope)
        d_right = geometry * (-conductivity - slope)
        rows = np.concatenate([left, left, right, right])
        cols = np.concatenate([left, right, left, right])
        values = np.concatenate([d_left, d_right, -d_left, -d_right])
        matrix = coo_matrix((values, (rows, cols)),
                            shape=(n*n + 1, n*n + 1)).tocsc()
        step = spsolve(matrix[:-1, :-1], residual[:-1])
        scale = 1.0
        while np.any(u[:-1] + scale * step <= 0):
            scale /= 2
        u[:-1] += scale * step
        if np.max(np.abs(step)) < 1e-6:
            converged = True
            break
    assert converged
    return centres, T0 + u[:-1].reshape(n, n)


def compare_solution(n, power=P, sink=Ts):
    centres, temperature = solve_nonlinear(n, power, sink)
    errors = []
    for r, z in [(0, 0), (1, 0), (0, 1), (2, 2), (0, 5)]:
        i = np.argmin(abs(centres - r))
        j = np.argmin(abs(centres - z))
        theta = linear_rise(centres[i], centres[j], power, sink)
        errors.append(abs(temperature[i, j]
                          - true_temperature(theta, sink)))
    return max(errors)


# Gaussian constant-conductivity solution and its closed forms.
theta_peak = P / (2 * np.sqrt(np.pi) * ks * w)
for s in [0.0, 1.0, 2.0]:
    assert np.isclose(linear_rise(s, 0), theta_peak * ive(0, s*s/2),
                      rtol=1e-7)
    assert np.isclose(linear_rise(0, s), theta_peak * erfcx(s), rtol=1e-7)
superposition = dblquad(
    lambda phi, rho: rho * np.exp(-rho*rho) / (2*np.pi**2
        * np.sqrt(1 + rho*rho - 2*rho*np.cos(phi) + 0.25)),
    0, 7, 0, 2*np.pi, epsabs=1e-8, epsrel=1e-7)[0]
assert np.isclose(P * superposition / (ks*w), linear_rise(1, 0.5), rtol=1e-5)

# The definition of the transform and the nonlinear heat equation.
T_peak = true_temperature(theta_peak)
transform_integral = quad(lambda t: A/(t-T0), Ts, T_peak)[0] / ks
assert np.isclose(transform_integral, theta_peak, rtol=1e-10)
coarse_error = compare_solution(70)
fine_error = compare_solution(140)
assert fine_error < 6.0
assert fine_error < 0.5 * coarse_error


def melting_power(sink):
    return 2*np.sqrt(np.pi)*A*w*np.log((T_melt-T0)/(sink-T0))


melt_hot, melt_cold = melting_power(Ts), melting_power(300.0)
cold_error = compare_solution(110, melt_cold, 300.0)
assert cold_error < 0.01 * T_melt

# Sensitivity and width of the surface hot spot.
exponent = theta_peak / (Ts - T0)
power_slope = (T_peak - T0) * exponent / P
step_power = 1e-3
slope_check = (true_temperature(linear_rise(0, 0, P+step_power))
               - true_temperature(linear_rise(0, 0, P-step_power))
               ) / (2*step_power)
assert np.isclose(power_slope, slope_check, rtol=1e-5)
half_linear = brentq(lambda s: ive(0, s*s/2) - 0.5, 0.1, 5)
half_true = brentq(lambda s: np.expm1(exponent*ive(0, s*s/2))
                   - 0.5*np.expm1(exponent), 0.1, 5)
assert half_true < half_linear

# An imperfect sink is a counterexample to unrestricted use of the transform.
slab_flux, slab_depth, slab_contact = 1000.0, 0.05, 10.0
back_temperature = Ts + slab_flux / slab_contact
slab = solve_ivp(lambda z, t: slab_flux*(t-T0)/A, (0, slab_depth),
                 [back_temperature], rtol=1e-10, atol=1e-9)
slab_true = slab.y[0, -1]
slab_linear = slab_flux/slab_contact + slab_flux*slab_depth/ks
slab_wrong = true_temperature(slab_linear)
k_back = A / (back_temperature - T0)
slab_right = true_temperature(slab_flux*slab_depth/k_back, back_temperature)
assert np.isclose(slab_true, slab_right, rtol=1e-7)
assert abs(slab_true - slab_wrong) > 5

# Sizes of neglected effects, each considered separately.
absorption_depth, wafer_depth, contact = 1e-4, 0.05, 0.1
depth_ratio = integrate_pieces(
    lambda q: np.exp(-q*q/4)/(1+q*absorption_depth/w)) / np.sqrt(np.pi)
depth_direct = quad(lambda s: np.exp(-s)*erfcx(s*absorption_depth/w),
                    0, np.inf)[0]
assert np.isclose(depth_ratio, depth_direct, rtol=1e-7)
depth_change = true_temperature(theta_peak*depth_ratio) - T_peak

thickness_ratio = integrate_pieces(
    lambda q: np.exp(-q*q/4)*np.tanh(q*wafer_depth/w)) / np.sqrt(np.pi)
orders = np.arange(1, 4001)
terms = 2*(-1.0)**orders*erfcx(2*orders*wafer_depth/w)
partial = 1 + np.cumsum(terms)
assert np.isclose(thickness_ratio, (partial[-1]+partial[-2])/2, rtol=1e-6)
thickness_change = true_temperature(theta_peak*thickness_ratio) - T_peak


def contact_factor(wave):
    t = np.tanh(wave*wafer_depth)
    return (ks*wave + contact*t) / (ks*wave*t + contact)


test_wave = 1 / wafer_depth
back = solve_ivp(lambda z, y: [y[1], test_wave**2*y[0]], (0, wafer_depth),
                 [1.0, contact/ks], rtol=1e-9, atol=1e-10)
assert np.isclose(contact_factor(test_wave),
                  test_wave*back.y[0, -1]/back.y[1, -1], rtol=1e-6)
contact_ratio = integrate_pieces(
    lambda q: np.exp(-q*q/4)*contact_factor(q/w)) / np.sqrt(np.pi)
contact_change = true_temperature(theta_peak*contact_ratio) - T_peak

emissivity = 0.7
sigma_cm = Stefan_Boltzmann * 1e-4


def radiative_loss(s):
    temperature = true_temperature(theta_peak*ive(0, s*s/2))
    return emissivity*sigma_cm*(temperature**4-Ts**4)


radiation_rise = w*quad(radiative_loss, 0, wafer_depth/w, limit=200)[0]/ks
radiation_change = true_temperature(theta_peak-radiation_rise) - T_peak

scan_speed, heat_capacity = 10.0, 2.2
k_peak = A/(T_peak-T0)
diffusivity = k_peak/heat_capacity
p = scan_speed*w/(2*diffusivity)
scan_ratio = 2/np.pi*quad(
    lambda y: np.exp(-(p/2)**2*y**4/(1+y*y))/(1+y*y), 0, np.inf)[0]
scan_direct = 2/np.sqrt(np.pi)*quad(
    lambda s: np.exp(-s*s)*ive(0, p*s), 0, 10)[0]
assert np.isclose(scan_ratio, scan_direct, rtol=1e-6)
scan_change = true_temperature(theta_peak*scan_ratio) - T_peak
low_k_change = T0+(Ts-T0)*np.exp(exponent/0.9)-T_peak
high_k_change = T0+(Ts-T0)*np.exp(exponent/1.1)-T_peak
power_change = true_temperature(1.05*theta_peak)-T_peak


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Conductivity coefficient A", A, "W/cm", 0)
show("Conductivity offset T0", T0, "K", 0)
show("Stage temperature Ts", Ts, "K", 0)
show("Absorbed power P", P, "W")
show("Beam 1/e intensity radius w", w*1e4, "um", 0)
show("Rough absorbed fraction", absorbed_fraction, "(no unit)")
show("Incident power", P/absorbed_fraction, "W")
show("Conductivity at stage temperature", ks, "W/(cm K)", 3)
show("Conductivity at peak temperature", k_peak, "W/(cm K)", 3)
show("Constant-conductivity peak rise", theta_peak, "K")
show("Constant-conductivity peak temperature", Ts+theta_peak, "K")
show("Dimensionless exponent", exponent, "(no unit)", 4)
show("Exponential factor", np.exp(exponent), "(no unit)", 4)
show("True peak temperature", T_peak, "K")
show("True peak temperature, converted", T_peak-zero_Celsius, "deg C")
show("True peak rise", T_peak-Ts, "K")
for s in [1, 2]:
    rise = theta_peak*ive(0, s*s/2)
    print(f"Surface r={s*w*1e4:.0f} um: linear rise {rise:.2f} K; "
          f"true T {true_temperature(rise):.2f} K")
    rise = theta_peak*erfcx(s)
    print(f"Axis z={s*w*1e4:.0f} um: linear rise {rise:.2f} K; "
          f"true T {true_temperature(rise):.2f} K")
show("Full width at half rise, constant k", 2*half_linear*w*1e4, "um")
show("Full width at half rise, true", 2*half_true*w*1e4, "um")
show("Peak slope, constant k", theta_peak/P, "K/W")
show("Peak slope, true", power_slope, "K/W")
show("Rough melting temperature", T_melt, "K", 0)
show("Melting-onset absorbed power, 600 K stage", melt_hot, "W", 3)
show("Melting-onset absorbed power, 300 K stage", melt_cold, "W", 3)
show("Largest PDE difference, 70 by 70 mesh", coarse_error, "K", 3)
show("Largest PDE difference, 140 by 140 mesh", fine_error, "K", 3)
show("Largest PDE difference, 300 K stage", cold_error, "K", 3)
print(f"Slab test inputs: flux {slab_flux:.0f} W/cm2; "
      f"thickness {slab_depth*1e4:.0f} um; "
      f"contact {slab_contact:.0f} W/(cm2 K)")
show("Slab with imperfect sink, true front T", slab_true, "K")
show("Slab with imperfect sink, misused transform", slab_wrong, "K")
show("Rough optical absorption depth", absorption_depth*1e4, "um")
show("Peak change from absorption depth", depth_change, "K")
show("Wafer thickness", wafer_depth*1e4, "um", 0)
show("Peak change from thickness, ideal sink", thickness_change, "K")
show("Rough stage contact conductance", contact, "W/(cm2 K)")
show("Peak change from thickness and contact", contact_change, "K")
show("Rough emissivity", emissivity, "(no unit)")
show("Peak change from radiation, surroundings at stage temperature", radiation_change, "K", 3)
show("Scan speed", scan_speed, "cm/s")
show("Rough volumetric heat capacity", heat_capacity, "J/(cm3 K)")
show("Diffusivity at peak temperature", diffusivity, "cm2/s", 4)
show("Beam-centre change from scanning, overestimated by using peak-temperature diffusivity", scan_change, "K")
show("Peak change for A reduced by 10 percent", low_k_change, "K")
show("Peak change for A increased by 10 percent", high_k_change, "K")
show("Peak change for power increased by 5 percent", power_change, "K")
print("verified")
```

Running it gives:

```
Conductivity coefficient A: 300 W/cm
Conductivity offset T0: 100 K
Stage temperature Ts: 600 K
Absorbed power P: 2.00 W
Beam 1/e intensity radius w: 20 um
Rough absorbed fraction: 0.60 (no unit)
Incident power: 3.33 W
Conductivity at stage temperature: 0.600 W/(cm K)
Conductivity at peak temperature: 0.234 W/(cm K)
Constant-conductivity peak rise: 470.16 K
Constant-conductivity peak temperature: 1070.16 K
Dimensionless exponent: 0.9403 (no unit)
Exponential factor: 2.5608 (no unit)
True peak temperature: 1380.40 K
True peak temperature, converted: 1107.25 deg C
True peak rise: 780.40 K
Surface r=20 um: linear rise 303.27 K; true T 1017.03 K
Axis z=20 um: linear rise 201.03 K; true T 847.45 K
Surface r=40 um: linear rise 145.05 K; true T 768.28 K
Axis z=40 um: linear rise 120.08 K; true T 735.72 K
Full width at half rise, constant k: 52.97 um
Full width at half rise, true: 42.62 um
Peak slope, constant k: 235.08 K/W
Peak slope, true: 601.99 K/W
Rough melting temperature: 1690 K
Melting-onset absorbed power, 600 K stage: 2.461 W
Melting-onset absorbed power, 300 K stage: 4.410 W
Largest PDE difference, 70 by 70 mesh: 2.696 K
Largest PDE difference, 140 by 140 mesh: 0.630 K
Largest PDE difference, 300 K stage: 3.511 K
Slab test inputs: flux 1000 W/cm2; thickness 500 um; contact 10 W/(cm2 K)
Slab with imperfect sink, true front T: 808.82 K
Slab with imperfect sink, misused transform: 821.46 K
Rough optical absorption depth: 1.00 um
Peak change from absorption depth: -61.01 K
Wafer thickness: 500 um
Peak change from thickness, ideal sink: -18.69 K
Rough stage contact conductance: 0.10 W/(cm2 K)
Peak change from thickness and contact: 47.33 K
Rough emissivity: 0.70 (no unit)
Peak change from radiation, surroundings at stage temperature: -0.118 K
Scan speed: 10.00 cm/s
Rough volumetric heat capacity: 2.20 J/(cm3 K)
Diffusivity at peak temperature: 0.1065 cm2/s
Beam-centre change from scanning, overestimated by using peak-temperature diffusivity: -58.64 K
Peak change for A reduced by 10 percent: 141.01 K
Peak change for A increased by 10 percent: -104.90 K
Peak change for power increased by 5 percent: 61.64 K
verified
```
